# Diffusive spreading of a virtual gate on a leaky transistor surface, part 2

In a GaN transistor under negative gate bias, electrons leak from the gate onto the resistive surface beside it. This charged strip, the virtual gate, depletes the channel below and raises its resistance until the charge has flowed back.

Let $x$ be the distance from the gate edge toward the drain, $V(x,t)$ the change of surface potential, and $q>0$ the elementary charge. The surface has constant sheet resistance $R$. The barrier, of thickness $d$, gives it a capacitance $C$ per area to the conducting channel, which is treated as grounded. The added surface charge per area is $\sigma=CV$. With the gradient of $V$ standing in for that of the electrochemical potential, the surface current per width is

$$K=-\frac1R\frac{\partial V}{\partial x},$$

and charge conservation gives

$$C\frac{\partial V}{\partial t}=\frac1R\frac{\partial^2V}{\partial x^2}
\quad\Longrightarrow\quad
\frac{\partial V}{\partial t}=D\frac{\partial^2V}{\partial x^2},\qquad D=\frac1{RC}.$$

A ladder of resistors, with capacitors to ground, models the same surface numerically. The local capacitor neglects fringing fields and needs $t\gg d^2/D=20$ µs.

After a gate step $V_0$, on a half-line, $V=V_0F(\eta)$ with $F=\mathrm{erfc}\,\eta$ and $\eta=x/(2\sqrt{Dt})$. The half level is where $V=V_0/2$. With the drain end of the gap, $x=L$, held at $V=0$, the profile tends to $V_0(1-x/L)$, with slowest time constant $L^2/(\pi^2D)$.

The gate returns after a stress time $t_s$. At a time $\tau$ later, with $s=\tau/t_s$, the half-line charge fraction still present is

$$\frac{\sqrt{t_s+\tau}-\sqrt{\tau}}{\sqrt{t_s}}=\sqrt{1+s}-\sqrt s=\frac{1}{\sqrt{1+s}+\sqrt s},$$

which tends to $1/(2\sqrt s)$ for $s\gg1$.

The AlGaN/GaN example has $d=25$ nm, barrier relative permittivity 9, channel density before stress $n_0=10^{13}$ cm$^{-2}$, channel mobility 1500 cm²/Vs, $L=5$ µm, $R=10^{13}$ ohm per square, $V_0=-3$ V and $t_s=10$ ms. Hence $C=0.319$ µF/cm², $D=31.4$ µm²/s and $\sqrt{Dt_s}=0.56$ µm. The half level lies at 0.53 µm after 10 ms, and the slowest time constant is 81 ms. After 10 ms of recovery, 41 % of the charge remains.

**Q.** Did you see the inverse square root, or does it rest on the formula?

**A.** The resistor-capacitor ladder was run with a 1 ms stress, and its charge was read 5 ms and 20 ms after the return. A pure inverse square root would give a ratio of 2, and the ladder gave 1.93. The difference is expected, because $s=5$ is not yet far into the tail. The full formula gives $(\sqrt{21}+\sqrt{20})/(\sqrt6+\sqrt5)=1.93$ as well.

**Q.** Does such a stretched transient show that the traps have a spread of energies?

**A.** This model has one sheet resistance and one capacitance, and its recovery is still not exponential. So a slow, non-exponential transient does not by itself prove a spread of trap energies. The recovery starts fast, because charge near the gate edge returns first. It then slows, because the charge that went farthest has to travel back through the same resistive sheet.

**Q.** Where are the traps in your equation at all? Most surface electrons are surely trapped.

**A.** They enter in two places. All added charge, trapped or mobile, counts in $\sigma=CV$. The mobile part, or the hopping between traps, sets $R$. The equation stands if mobile and trapped electrons exchange quickly compared with the spreading, and if the added charge leaves $R$ unchanged. If capture or emission is slow, a further time constant appears and the equation is incomplete.

**Q.** A circuit designer sees resistance, not surface charge. How much does the on-resistance rise?

**A.** The channel density under the charged surface is $n_0+CV/q$. With $V_0<0$ and

$$u=\frac{C|V_0|}{qn_0}=\frac{0.319\times10^{-6}\times3}{1.602\times10^{-19}\times10^{13}}=0.60,$$

this is $n_0(1-u\,\mathrm{erfc}\,\eta)$ at the end of the stress. Assume a constant mobility $\mu$, and let $R_{ch}=1/(q\mu n_0)=416$ ohm per square. The resistance is read with a small drain voltage just after the gate returns, before much charge has flowed back. The added resistance times width is

$$\Delta=\int_0^\infty\left[\frac{R_{ch}}{1-u\,\mathrm{erfc}\,\eta}-R_{ch}\right]dx
=2R_{ch}\sqrt{Dt_s}\int_0^\infty\frac{u\,\mathrm{erfc}\,\eta}{1-u\,\mathrm{erfc}\,\eta}\,d\eta .$$

The last integral depends on $u$ alone, so at fixed $V_0$ the added resistance grows as the square root of the stress time. Here the integral is 0.552, and

$$\Delta=2\times416\ \Omega\times0.560\ \mathrm{\mu m}\times0.552=257\ \Omega\,\mathrm{\mu m}=0.26\ \Omega\,\mathrm{mm}.$$

The unstressed gap has $416\ \Omega\times5\ \mathrm{\mu m}=2.08\ \Omega\,$mm, so the rise is 12 % of the gap resistance. This is the limit of zero delay, and it falls quickly: the same model gives 0.235 Ω mm at 20 µs after the return and 0.21 Ω mm at 0.1 ms. At delays below $d^2/D=20$ µs the local capacitor is also poor near the edge, because the returned gate pulls up the potential of the strip next to it. For a thin gate, that fringing lowers the zero-delay value to about 0.24 Ω mm under air and 0.22 Ω mm under thick nitride.

**Q.** After 10 ms of recovery 41 % of the charge remains. Does 41 % of the added resistance remain too?

**A.** No, less. It has fallen to 0.070 Ω mm, which is 27 % of its first value. At 30 ms it is 0.043 Ω mm. The reason is the denominator. For weak depletion the integrand is close to $u\,\mathrm{erfc}\,\eta$, whose integral is $u/\sqrt\pi=0.337$, and the resistance follows the charge. Right after the stress the true integral is 0.552, larger by a factor 1.64, because the strongly depleted strip at the gate edge counts more than in proportion. That strip discharges first. After 10 ms the proportional estimate is $2\times416\times0.560\times0.337\times0.414=65\ \Omega\,\mathrm{\mu m}$, already close to the full 70.

As $u\to1$ the integral diverges. Near the gate edge $\mathrm{erfc}\,\eta\simeq1-2\eta/\sqrt\pi$, so the denominator is about $(1-u)+2\eta/\sqrt\pi$, and the integral grows as $\frac{\sqrt\pi}{2}\ln\frac1{1-u}$. This marks pinch-off at the gate edge, where the grounded-channel assumption also ends.

**Q.** Charge could leak straight down through the barrier.

**A.** Let the vertical conductance per area be $G$. The equation becomes

$$C\frac{\partial V}{\partial t}=\frac1R\frac{\partial^2V}{\partial x^2}-GV .$$

In the steady state $\partial^2V/\partial x^2=RG\,V$. On a long surface $V=V_0e^{-x/\lambda}$ with $\lambda=1/\sqrt{RG}$, so the leak limits the reach of the virtual gate. For an assumed leakage of $10^{-6}$ A/cm² at 3 V, $\lambda=5.5$ µm. Charge that sat on the surface for the whole 10 ms would lose a fraction of about $Gt_s/C=1\,\%$. The leak competes with the spreading when it reaches about $C|V_0|/t_s=10^{-4}$ A/cm².

**Q.** Would tunnelling supply that much?

**A.** It depends steeply on how deep the surface level lies. The step changes the barrier field by $3\ \mathrm{V}/25\ \mathrm{nm}=1.2$ MV/cm. With a rough 0.5 MV/cm before the stress, the total is $E=1.7$ MV/cm. For a level at depth $\Phi$ below the band edge, the semiclassical exponent through the triangular barrier is

$$\frac2\hbar\int_0^{\Phi/qE}\!\sqrt{2m(\Phi-qEz)}\,dz=\frac{4\sqrt{2m}\,\Phi^{3/2}}{3\hbar qE}.$$

I combine it with the Fowler–Nordheim prefactor and a mass of 0.2 electron masses. That prefactor belongs to a metal emitter, so the result is a rough scale. A level 1.6 eV deep gives about $2\times10^{-9}$ A/cm², which is negligible. A level about 1.3 eV deep would reach the critical $10^{-4}$ A/cm².

**Q.** Earlier you replaced the electrochemical potential by $V$. What does that cost?

**A.** Let the surface have $N$ states per area and energy. Added charge $\sigma$ means $-\sigma/q$ added electrons, which raise the Fermi level relative to the states by $-\sigma/(qN)$. The electron's electrochemical energy changes by $-q\psi=-qV-\sigma/(qN)$, so

$$\psi=V+\frac{\sigma}{q^2N}=\sigma\left(\frac1C+\frac1{q^2N}\right).$$

The current is $-(1/R)\,\partial\psi/\partial x$, and conservation gives diffusion of $\psi$ with

$$D'=\frac1R\left(\frac1C+\frac1{q^2N}\right).$$

The density of states acts as a capacitor in series. For a rough $5\times10^{13}$ cm$^{-2}$ eV$^{-1}$ this raises $D$ by 4 %. The channel's own density of states adds 2.4 % in the same way, and electrons centred 2 nm below the interface add $2/25=8\,\%$. Together that is 14 % in $D$, or 7 % in the distance travelled. The smaller total capacitance also lowers $u$ from 0.60 to 0.52, and the added resistance from 0.26 to 0.22 Ω mm.

**Q.** The constant $R$ troubles me most. You put $6\times10^{12}$ electrons per cm² on the surface next to the gate. Surely they change its conductance.

**A.** They may. Suppose first that the conductance depends on the local potential, $1/R\to g(V)/R$. Insert $V=V_0F(\eta)$ as before:

$$-\frac{\eta}{2t}F'=\frac{1}{4t}\frac{d}{d\eta}\left[g\,F'\right].$$

Time still cancels. The profile and its prefactor change, but the $\sqrt t$ law survives. If $g$ depends on the field, it contains $\partial V/\partial x=V_0F'/(2\sqrt{Dt})$, where time appears explicitly, and the law fails.

Both cases were solved numerically in scaled units with $D=V_0=1$, comparing the half-level position at times 0.5 and 2. With $g=1+2V$ the fourfold time moved it by a factor 2.00. With $g=1+|\partial V/\partial x|$ the factor was 1.78.

The change of prefactor can be large. With the $5\times10^{13}$ cm$^{-2}$ eV$^{-1}$ assumed above, the added electrons raise the surface Fermi level at the gate edge by 0.115 eV. If conduction is activated to a fixed transport level, the conductance there rises by $e^{0.115\,\mathrm{eV}/kT}\simeq85$ at 300 K. With $g=e^{4.4V/V_0}$ the half level on a half-line lies at 3.6 µm after 10 ms instead of 0.53 µm, so the drain would be felt. The constant-$R$ figures need a much larger density of states, or conduction that is insensitive to the Fermi level.

**Q.** Is the field large enough for that to matter here?

**A.** At 10 ms the lateral field at the gate edge is $|V_0|/\sqrt{\pi Dt_s}=0.03$ MV/cm. Suppose that conduction is of the Poole–Frenkel type, where an electron escapes from a positive centre. Its energy at distance $r$ along the force is $-q^2/(4\pi\epsilon r)-qEr$. The maximum lies at $r=\sqrt{q/(4\pi\epsilon E)}$, where both terms are equal, and the barrier is lowered by $q\sqrt{qE/(\pi\epsilon)}$. With the lateral field alone, a relative permittivity of 5 and 300 K, the Boltzmann factor of this lowering is about 10. That holds for escape along the force from an isolated centre; an average over escape directions gives about 3. The maximum lies about 10 nm from the centre, farther than the 4 nm spacing of the added charges near the gate, so the isolated-centre picture is only a rough guide there. This estimate applies only to centres that do not feel the much larger vertical field in the barrier. Where they do feel it, that field lowers the escape barrier far more, toward the channel, and the lateral field changes the total field by less than 0.1 %. A uniform tenfold rise of the surface conductance would move the front $\sqrt{10}\simeq3$ times as far; the true shift needs the nonlinear equation. So $R$ has to be measured near the fields of use, or the mechanism known.

**Q.** And in a hot device?

**A.** If the surface conductance is thermally activated with, say, 0.3 eV, $D$ rises 29-fold from 300 K to 150 °C. Then $\sqrt{Dt_s}=3.0$ µm, and the half-line formula no longer fits a 5 µm gap. The slowest time drops to $81/29=2.8$ ms, so a 10 ms stress nearly reaches the straight-line profile. With $y=1-x/L$ the added resistance, relative to that of the gap, is then

$$\int_0^1\left[\frac1{1-uy}-1\right]dy=-\frac{\ln(1-u)}{u}-1=0.52 .$$

In this model the same stress costs 12 % at room temperature and about 50 % at 150 °C, slightly below the straight-line limit, each relative to the unstressed gap at the same temperature.

**Q.** How close is all this to a real transistor?

**A.** The barrier, channel density and mobility are ordinary for AlGaN/GaN. Away from the gate corner, the fields stay below a rough breakdown scale of 3 MV/cm. Within a nanometre or two of an ideally sharp gate edge, they exceed it just after the step. The surface resistance is the uncertain input: it can differ by orders of magnitude with surface treatment and passivation, and distances scale as $1/\sqrt R$. A hundredfold smaller $R$ gives a tenfold longer reach, until the drain intervenes. The assumption that power devices break is the conducting channel. In the off-state at high drain voltage, the channel beside the gate is depleted, and the nearest conductor lies farther away. If it lay 1 µm below, with the same permittivity, $C$ would be 40 times smaller and $D$ 40 times larger. On a long surface that would carry the front about 6 times as far, to 3.4 µm. In the 5 µm gap the drain intervenes: the half level cannot pass the middle, at 2.5 µm, where the straight-line profile puts it. Even that is crude, because a spread of a few micrometres is then hardly long compared with the depth. The figures here therefore describe moderate gate stress with the channel still on; the numerical output below lists most of them.

## Numbers as computed

```
barrier thickness: 25 nm
barrier relative permittivity: 9
channel density: 1e+13 cm^-2
channel mobility: 1500 cm2/Vs
surface sheet resistance: 1e+13 ohm/sq
gate-drain gap: 5 um
gate step: -3 V
stress time: 10 ms
areal capacitance: 0.3188 uF/cm2
diffusivity: 31.37 um2/s
diffusivity: 3.14e-07 cm2/s
sqrt(D t) at end of stress: 0.5601 um
half-level front at 1 ms: 0.1690 um
half-level front at 10 ms: 0.5343 um
V at 1 um after stress: -0.620 V
largest ladder-erfc difference / |V0|: 6.8e-06
surface charge per width: -6.044 pC/mm
gate surface current per width: -302.2 pA/mm
slowest time of the gap: 80.7 ms
channel pinch-off step q n0/C: 5.03 V
depleted fraction u at gate edge: 0.5968
channel sheet resistance: 416.1 ohm/sq
resistance integral: 0.5523
gap resistance before stress: 2.081 ohm mm
added resistance after stress: 0.2574 ohm mm
half-line charge fraction 10 ms later: 0.4142
  fraction with grounded drain: 0.4142
  added resistance then: 0.0701 ohm mm
half-line charge fraction 30 ms later: 0.2679
  fraction with grounded drain: 0.2660
  added resistance then: 0.0431 ohm mm
half-line error / |V0|, 30 ms later: 1.3e-03
exponential through first point, at 30 ms: 0.0711
tail: charge at 5 ms / at 20 ms (1 ms stress): 1.933
fringing slows mode k=1/sqrt(Dt), air: 0.56 %
fringing slows same mode, nitride: 3.54 %
channel/surface sheet resistance: 4.2e-11
surface state density: 5e+13 cm^-2 eV^-1
D raised by surface state density: 4.0 %
D raised by channel density of states: 2.4 %
D raised by 2 nm channel setback: 8.0 %
assumed barrier leakage at V0: 1e-06 A/cm2
leakage length 1/sqrt(R G): 5.48 um
charge leaked in stress time, G t/C: 1.05 %
leakage that would matter, C|V0|/t: 9.56e-05 A/cm2
lateral field at gate edge, 10 ms: 0.0302 MV/cm
earliest valid time d^2/D: 19.9 us
lateral field at that time: 0.677 MV/cm
vertical field change: 1.20 MV/cm
vertical field with rough prestress 0.5 MV/cm: 1.70 MV/cm
tunnel current from 1.6 eV level: 2.2e-09 A/cm2
level depth where tunnelling matters: 1.28 eV
Poole-Frenkel factor at gate edge, 10 ms: 9.8
D factor at 150 C for 0.3 eV activation: 29.3
sqrt(D t) at 150 C: 3.03 um
front ratio for 4x time, R depends on V: 2.000
front ratio for 4x time, R depends on field: 1.782
```
